\section{Pulse area and self-induced transparency}

Beer's law gives an energy transmission of $e^{-10}\approx4.5\times10^{-5}$ through ten absorption lengths. For a short, intense pulse that number can be wrong by more than four orders of magnitude. The law assumes that each dipole stays close to its ground state, whereas a strong coherent pulse can invert a dipole and bring it back, recovering the energy. The intensity alone does not tell which of the two happens. For an envelope of one sign, the first quantity to look at is its time integral, the pulse area; the shape matters as well.

\subsection{Equations for dipoles and field}

Consider two-level dipoles with number density $N$, real transition dipole $d$ along the field, and no relaxation. The field is a plane wave,
\begin{equation}
E=\mathcal E(z,t)\cos\varphi,\qquad \varphi=kz-\omega t,\quad k=n\omega/c, \label{field}
\end{equation}
with a real envelope that varies slowly over a wavelength and an optical period; $n$ is the background index. Let $\Delta=\omega_{21}-\omega$ be the detuning of a dipole and $\Omega=d\mathcal E/\hbar$ the Rabi frequency. With the state written as $a|1\rangle+b\,e^{i\varphi}|2\rangle$ and the interaction $-dE$, the equation for $b$ contains $e^{-i\varphi}\cos\varphi=(1+e^{-2i\varphi})/2$. The rotating-wave approximation keeps the constant half:
\begin{equation}
i\dot b=\Delta b-\tfrac12\Omega a,\qquad i\dot a=-\tfrac12\Omega b. \label{amp}
\end{equation}
Define $s=2a^*b=u+iv$ and $w=|b|^2-|a|^2$. From (\ref{amp}),
\begin{align}
\dot s&=2\dot a^*b+2a^*\dot b=-i\Omega|b|^2-i\Delta s+i\Omega|a|^2=-i\Delta s-i\Omega w,\nonumber\\
\dot w&=2\frac{d|b|^2}{dt}=4\,\mathrm{Re}\left(\tfrac{i}{2}\Omega\,ab^*\right)=\Omega v,\nonumber
\end{align}
where the second line uses $|a|^2+|b|^2=1$ and $ab^*=(u-iv)/2$. The real and imaginary parts give the Bloch equations
\begin{equation}
\dot u=\Delta v,\qquad \dot v=-\Delta u-\Omega w,\qquad \dot w=\Omega v, \label{bloch}
\end{equation}
with $u=v=0$, $w=-1$ before the pulse.

The mean dipole is $d\,\mathrm{Re}(s\,e^{i\varphi})$. Let $g(\Delta)$ be the smooth density of detunings, $\int g\,d\Delta=1$, and let $\langle\cdot\rangle$ denote the average over it. The polarization is then $P_{\rm d}=\mathrm{Re}(\mathcal P e^{i\varphi})$ with $\mathcal P=Nd\langle s\rangle$. In the wave equation
\[
\partial_z^2E-\frac{n^2}{c^2}\partial_t^2E=\mu_0\partial_t^2P_{\rm d}
\]
the terms $-k^2\mathcal E$ and $+n^2\omega^2\mathcal E/c^2$ cancel. Dropping second derivatives of $\mathcal E$ and derivatives of $\mathcal P$ leaves
\[
2ik\left(\partial_z+\frac nc\partial_t\right)\mathcal E=-\mu_0\omega^2\mathcal P
\quad\Rightarrow\quad
\left(\partial_z+\frac nc\partial_t\right)\mathcal E=\frac{i\omega}{2\varepsilon_0nc}\,Nd\,\langle u+iv\rangle .
\]
A real envelope requires $\langle u\rangle=0$. This holds if $g$ is even. Indeed, if $(u,v,w)$ solves (\ref{bloch}) at detuning $\Delta$, then $(-u,v,w)$ solves it at $-\Delta$, so $u$ is odd in $\Delta$ and $v$ is even. An asymmetric line would in general change the phase of the pulse, and what follows would need modification. For even $g$,
\begin{equation}
\left(\partial_z+\frac nc\partial_t\right)\Omega=-\kappa\langle v\rangle,\qquad
\kappa=\frac{Nd^2\omega}{2\varepsilon_0\hbar nc}. \label{maxwell}
\end{equation}

\subsection{The area theorem}

Define the area $\theta(z)=\int_{-\infty}^{\infty}\Omega\,dt$. Integrating (\ref{maxwell}) over time removes the time derivative, because $\Omega$ vanishes at both ends:
\begin{equation}
\frac{d\theta}{dz}=-\kappa\lim_{T\to\infty}\int g(\Delta)\int_{-\infty}^{T}v\,dt\,d\Delta. \label{areaint}
\end{equation}
Since $v=\dot u/\Delta$, the inner integral is $u(T,\Delta)/\Delta$. Suppose that the pulse at this depth is over at time $t_0$, when the dipole has components $u_0,v_0$. Afterwards $\dot s=-i\Delta s$, and so
\begin{equation}
\frac{u(T,\Delta)}{\Delta}=\frac{u_0}{\Delta}\cos\Delta(T-t_0)+v_0\,\frac{\sin\Delta(T-t_0)}{\Delta}. \label{free}
\end{equation}
The first term has no singularity at $\Delta=0$, because $u_0$ is odd and smooth there. Its average over $g$ vanishes as $T\to\infty$, since the cosine oscillates ever faster with $\Delta$. In the second term $\sin(\Delta T)/\Delta\to\pi\delta(\Delta)$. What survives is $\pi g(0)v_0(\Delta=0)$.

On resonance (\ref{bloch}) reduces to a rotation in the $v$--$w$ plane, $v=\sin\theta$ and $w=-\cos\theta$, with $\theta$ the area accumulated so far. Equation (\ref{areaint}) becomes the McCall--Hahn area theorem,
\begin{equation}
\frac{d\theta}{dz}=-\frac{\alpha}{2}\sin\theta,\qquad
\alpha=2\pi\kappa g(0)=\frac{\pi Nd^2\omega\,g(0)}{\varepsilon_0\hbar nc}. \label{area}
\end{equation}
For a weak pulse, $\theta\propto e^{-\alpha z/2}$. The area is the Fourier component of the envelope at the carrier frequency, so the spectral energy there decays as $e^{-\alpha z}$. Thus $\alpha$ is the ordinary intensity absorption coefficient at line centre.

Resonant dipoles alone enter (\ref{area}), although all dipoles radiate: the contributions of the others to the time-integrated polarization cancel by dephasing. The time integral must therefore extend beyond the pulse until the dephasing is complete. Even in a broad line this can take about as long as the pulse itself, because a pulse can leave $u_0$ and $v_0$ with structure in $\Delta$ as fine as its inverse duration. With an infinitely sharp line the cancellation never occurs, and (\ref{area}) does not apply. For a field with a decaying tail, $t_0$ is moved to later times, on the assumption that the contribution of the remaining tail tends to zero.

Because $d\theta/\sin\theta=d\ln|\tan(\theta/2)|$, the solution of (\ref{area}) is
\begin{equation}
\tan\frac{\theta(z)}2=\tan\frac{\theta(0)}2\;e^{-\alpha z/2}, \label{areasol}
\end{equation}
where $\theta$ stays between the two neighbouring multiples of $\pi$ that enclose $\theta(0)$. Near a fixed point, $\theta=m\pi+\delta$ gives $\sin\theta\approx(-1)^m\delta$ and
\begin{equation}
\frac{d\delta}{dz}=-(-1)^m\frac{\alpha}{2}\,\delta . \label{stab}
\end{equation}
Even multiples of $\pi$, including $0$ and $4\pi$, are stable and odd ones unstable. A pulse slightly below $\pi$ decays to zero area, while one slightly above grows to $2\pi$. If all dipoles start inverted, $w=+1$, the resonant solution is $v=-\sin\theta$; the sign in (\ref{area}) changes, and $\pi$ becomes stable. Such a pulse takes the stored energy from the resonant dipoles.

\subsection{Why an area of $2\pi$ is not sufficient}

The area does not fix the energy. Multiply (\ref{maxwell}) by $\Omega$, integrate over time, and use $\Omega v=\dot w$. If $p(\Delta)$ is the excitation probability left behind, $w$ rises from $-1$ to $2p-1$, and
\begin{equation}
\frac{d}{dz}\int\Omega^2dt=-2\kappa\left\langle\int\dot w\,dt\right\rangle=-4\kappa\langle p\rangle . \label{energy}
\end{equation}
Since $p\ge0$, lossless passage requires $p=0$ at every detuning present in the line. An area of $2\pi$ guarantees this on resonance, where $w=-\cos2\pi=-1$, but not elsewhere.

To find a lossless pulse, seek one that depends on $t-z/V$ alone, and try a response whose time dependence is common to all dipoles, $v=F(\Delta)\sin\theta(t)$, where $\theta(t)=\int_{-\infty}^t\Omega\,dt'$. Then $\dot w=F\dot\theta\sin\theta$ gives
\begin{equation}
w=-1+F(1-\cos\theta). \label{wf}
\end{equation}
The second Bloch equation reads
\[
F\dot\theta\cos\theta=-\Delta u+\dot\theta-F\dot\theta(1-\cos\theta)
\quad\Rightarrow\quad \Delta u=(1-F)\dot\theta .
\]
Differentiating and inserting $\dot u=\Delta F\sin\theta$,
\begin{equation}
\ddot\theta=\frac{\Delta^2F}{1-F}\sin\theta . \label{sep}
\end{equation}
The left side is the same for all dipoles, so the fraction must be a constant. It must be positive for $\theta$ to grow smoothly out of zero; call it $1/\tau^2$. Hence
\begin{equation}
F(\Delta)=\frac1{1+\Delta^2\tau^2},\qquad \ddot\theta=\frac{\sin\theta}{\tau^2}. \label{pend}
\end{equation}
Multiplying by $\dot\theta$ and integrating from the quiet past gives $\dot\theta^2/2=(1-\cos\theta)/\tau^2=2\sin^2(\theta/2)/\tau^2$, so that $\dot\theta=(2/\tau)\sin(\theta/2)$. A second integration gives $\ln\tan(\theta/4)=t/\tau$, with the time origin at the peak. Then $\sin(\theta/2)=2\tan(\theta/4)/[1+\tan^2(\theta/4)]=\mathrm{sech}(t/\tau)$, and at depth $z$
\begin{equation}
\Omega=\frac2\tau\,\mathrm{sech}\frac{t-z/V}{\tau}. \label{sech}
\end{equation}
The angle $\theta$ runs from $0$ to $2\pi$. By (\ref{wf}), $w=-1+2F\,\mathrm{sech}^2[(t-z/V)/\tau]$, which returns to $-1$ for every $\Delta$. This is self-induced transparency. The leading half of the pulse lifts resonant dipoles to full inversion, and the trailing half brings them down by stimulated emission. The ansatz shows that (\ref{sech}) is a steady pulse; it does not prove that no other exists. Nor is a total area of $2\pi$ necessary for lossless passage: two well-separated sech pulses of opposite sign have zero total area, and each returns every dipole to its ground state.

The velocity follows from (\ref{maxwell}). For a function of $t-z/V$ the left side is $(n/c-1/V)\dot\Omega$, with $\dot\Omega=\ddot\theta=\sin\theta/\tau^2$, while the right side is $-\kappa\langle F\rangle\sin\theta$. Therefore
\begin{equation}
\frac1V=\frac nc+\kappa\tau^2\left\langle\frac1{1+\Delta^2\tau^2}\right\rangle . \label{vel}
\end{equation}
If the line is much broader than $1/\tau$, the average tends to $\pi g(0)/\tau$, and with $\kappa=\alpha/2\pi g(0)$
\begin{equation}
\frac1V\to\frac nc+\frac{\alpha\tau}2 . \label{broad}
\end{equation}
The pulse then lags by half its duration parameter $\tau$ per absorption length. If the line is much narrower than $1/\tau$, the average tends to 1 and $1/V\to n/c+\kappa\tau^2$. The steady pulse therefore survives even for a sharp line, where the area theorem is lost.

\subsection{A quantum-dot waveguide}

Take round parameters in the regime of self-assembled InAs/GaAs dots at 4~K: wavelength 1200~nm, $n=3.4$, $d=0.6\,e\,$nm, $N=2\times10^{15}$~cm$^{-3}$, and a Gaussian line of full width 10~meV, for which $g(0)=0.0618$~ps. In SI units (\ref{area}) gives
\[
\alpha=\frac{\pi(2\times10^{21})(9.61\times10^{-29})^2(1.570\times10^{15})(6.18\times10^{-14})}
{(8.854\times10^{-12})(1.055\times10^{-34})(3.4)(2.998\times10^{8})}\approx5.9\times10^3\ \mathrm{m^{-1}},
\]
or 59~cm$^{-1}$. Ten absorption lengths are 1.69~mm. For $\tau=1$~ps the peak Rabi energy is $2\hbar/\tau=1.316$~meV and the peak field is $1.316\ \mathrm{meV}/(0.6\,e\,\mathrm{nm})=22$~kV/cm. The peak intensity is 2.17~MW/cm$^2$. Since $\int\mathrm{sech}^2(t/\tau)\,dt=2\tau$, the fluence is $2.17\times2=4.3\ \mu$J/cm$^2$.

The line average in (\ref{vel}) is 0.1724, so the delay relative to the background is
\[
\kappa\tau^2\langle F\rangle L=\frac{10}{2\pi\times0.0618}\times0.1724\approx4.44\ \mathrm{ps}.
\]
The broad-line formula gives 5~ps. It overestimates because it replaces $g(\Delta)$ by its maximum $g(0)$. With the dispersion of $n$ neglected, the pulse travels at $0.239c$, against $0.294c$ in the background. In GaAs the group index is noticeably larger than $n$ at this wavelength, which lowers both velocities but leaves the relative delay unchanged.

Direct numerical propagation of (\ref{bloch}) and (\ref{maxwell}) tests these results. For a Gaussian pulse of initial area $1.4\pi$, (\ref{areasol}) at $\alpha z=2$ gives $\tan(\theta/2)=-1.376\times0.368=-0.506$, hence $\theta=2\pi-0.937=1.702\pi$, and the propagated area agrees. After ten absorption lengths the area is $1.994\pi$; a pulse that starts at $0.7\pi$ ends at $0.008\pi$. Over six runs, with initial areas from $0.7\pi$ to $4\pi$, three pulse shapes and one line of half the width, the area differs from (\ref{areasol}) by at most $3.5\times10^{-4}$~rad. The sech pulse keeps its energy to the five decimals computed, and its propagated delay is 4.44~ps.

A flat-topped pulse $\propto\exp[-(t/1.5\,\mathrm{ps})^8]$, also of area $2\pi$, leaves some detuned dipoles with an excitation probability as high as 0.38. It initially loses 6.2\% of its energy per absorption length, as (\ref{energy}) requires, and 92.1\% emerges after ten lengths.

The $1.4\pi$ Gaussian, with a standard deviation of 1~ps, transmits 84.0\% and comes out as a sech pulse with $\tau=1.745$~ps, to a root-mean-square deviation of 0.5\% relative to that pulse. The energies confirm this reading: $\int\Omega^2dt$ is $(1.4\pi)^2/(2\sqrt\pi\ \mathrm{ps})=5.46$~ps$^{-1}$ at the input and $8/\tau=4.58$~ps$^{-1}$ for the output sech, a ratio of 0.84. The pulse has gained area while losing energy, by becoming longer and weaker.

The input $(4/\tau)\,\mathrm{sech}(t/\tau)$ has the stable area $4\pi$ but not a stable shape. It splits into two pulses, with $2/\Omega_{\rm peak}=0.34$ and 1.00~ps. Cut at the minimum between them, their areas are $2.08\pi$ and $1.92\pi$. The sum is $4\pi$, as the area theorem requires; how it is divided between the two parts depends on where the cut is placed. The area theorem permits this splitting but does not predict it.

\subsection{What real dots change}

All material inputs here are rough. A 10~meV line is narrow for such dots, whose ensembles often spread over tens of meV; a broader line lowers $\alpha$ in proportion to $g(0)$. The value 59~cm$^{-1}$ also assumes the density $N$ throughout the guided mode. Over a mode height of 0.3~$\mu$m this amounts to $6\times10^{10}$ dots per cm$^2$, in one dense layer or several sparser ones. The following estimates add one effect at a time to the $2\pi$ sech pulse at $\alpha L=10$.

The biexciton already matters at the input. For linear polarization a dot is a three-level ladder; with equal dipoles and a binding energy of 2~meV, the initial loss is 12\% per absorption length. The binding energy is comparable with the peak Rabi energy, so the two-level model is poor for this pulse. The later evolution with the biexciton was not computed.

Acoustic phonons come next. They were described by a dephasing rate
\[
\frac\pi2A\Omega^3e^{-\Omega^2/\omega_c^2}\coth\frac{\hbar\Omega}{2k_BT},\qquad
A=0.027\ \mathrm{ps}^2,\quad \omega_c=2.2\ \mathrm{ps}^{-1},
\]
which reaches 0.155~ps$^{-1}$ at the pulse peak and lowers the transmission to 0.62. This estimate is only indicative. It applies the resonant rate to every dot, whereas the true rate depends on detuning and, at 4~K, phonon emission favours the excitation of dots whose transition lies below the laser frequency. It also neglects phonon memory, although $1/\omega_c$ is not much shorter than the pulse.

A background guide loss of 1~cm$^{-1}$ would by itself transmit 0.84. A 10\% spread of dipoles gives 0.91, because a resonant dot that sees an area $2\pi(1+x)$ keeps the excitation $\sin^2\pi x$. The transverse profile of the guided mode spreads the areas by the same mechanism but much more widely, and the plane-wave model leaves it out. For dots distributed evenly across a mode $\propto\cos(\pi x/W)$, with area $2\pi$ at the centre and $\alpha$ taken as the modal absorption, the initial loss is about 8\% per absorption length and only about half of the energy emerges after ten lengths. With $T_1=T_2=1000$~ps the transmission is 0.99. Two-photon absorption takes about 0.7\% at the peak for a coefficient of 20~cm/GW, and group-velocity dispersion is weak over this length. The ratio of Rabi to carrier frequency, $1.3\times10^{-3}$, supports the rotating-wave approximation.

For this 1~ps pulse, temperature is decisive. With the distribution $g$ and the product $\kappa L$ held fixed, a room-temperature dephasing time of 0.3~ps reduces the transmission to $2\times10^{-3}$. This exceeds $e^{-10}$, but the excess is not by itself a sign of surviving transparency: dephasing also broadens the response of each dipole, which lowers the weak-field absorption at line centre below the $\alpha$ of (\ref{area}). For linearly polarized light these estimates suggest two conditions: the product $\alpha L\,\tau$ should be much smaller than the dephasing time, and the pulse weak enough that its Rabi energy stays well below the biexciton binding energy. The depth enters because the loss accumulates: with $T_2=10\tau$ the transmission at $\alpha L=10$ is only 0.46. The first condition refers to a fixed $T_2$; the phonon rate above depends on $\Omega$, and the loss it causes falls again for pulses several times longer than 1~ps. The remaining values are listed in the numerical output.

\section*{Computed results}
\begin{verbatim}
wavelength 1200 nm, index 3.4, tau 1.0 ps
photon energy 1.0332 eV
line FWHM 10.0 meV, sigma 6.452 rad/ps, g(0) 0.06183 ps
dipole 0.6 e nm, dot density 2.0e+15 cm^-3
alpha, formula 59.21 cm^-1
alpha, from energy taken 59.19 cm^-1
depth alpha*L 10, length L 1.689 mm
sech intensity FWHM 1.763 ps
peak Rabi energy 1.316 meV
peak field 21.94 kV/cm
peak intensity 2.172 MW/cm^2
fluence 4.344 uJ/cm^2
alpha*z: area/pi propagated, law (start 0.7); same (start 1.4)
   0.0: 0.7000  0.7000  1.4000  1.4000
   2.0: 0.3982  0.3981  1.7016  1.7016
   4.0: 0.1653  0.1653  1.8828  1.8828
   6.0: 0.0620  0.0620  1.9565  1.9564
   8.0: 0.0229  0.0229  1.9840  1.9840
  10.0: 0.0084  0.0084  1.9941  1.9941
largest area error, six runs 3.5e-04 rad
largest Bloch-solution error 8.6e-09
energy transmission, weak pulse 4.57e-05
exp(-alpha L) 4.54e-05
energy transmission, 0.7 pi Gaussian 0.0001
energy transmission, 1.4 pi Gaussian 0.8401
energy transmission, 2 pi flat-top 0.9210
energy transmission, 2 pi sech 1.00000
largest excitation left: sech 5.7e-08, flat-top 0.378
flat-top initial loss per 1/alpha: propagated 0.0621, law 0.0622
line average of 1/(1+Delta^2 tau^2) 0.17239
sech delay: propagated 4.440 ps, formula 4.437 ps
broad-line delay alpha*tau*L/2 5.000 ps
sech shape error relative to peak 1.7e-03
pulse velocity 0.2388 c, background 0.2941 c
1.4 pi output: tau 1.745 ps, misfit to sech 0.0048
4 pi output: areas/pi 2.082, 1.918
4 pi output: 2/peak 0.341, 1.000 ps
neglected effects, each alone (rough inputs):
  T1 1000 ps, T2 1000 ps: transmission 0.9911
  phonons at 4 K (A 0.027 ps^2, cutoff 2.2 rad/ps): transmission 0.6160
  peak phonon dephasing rate 0.155 ps^-1
  room temperature, T2 0.3 ps: transmission 2.12e-03
  dipole spread 10 %: transmission 0.9119
  biexciton, binding 2.0 meV, linear polarization: initial loss per 1/alpha 0.1212
  guide loss 1.0 cm^-1: transmission 0.8446
  two-photon absorption 20 cm/GW: peak loss 0.0073
  dispersion 1.5 ps^2/m: beta2*L/tau^2 0.0025
  peak Rabi/carrier frequency 1.3e-03
  alpha/wavenumber 3.3e-04
\end{verbatim}
